# Fourier modes of a periodic step train: translation, pairing and bunching: verification in Python

```python
"""Linear modes of a periodic train of N descending steps (downhill = +x).

Result under test: the Jacobian of the step velocities about equal spacing is
circulant; the FFT of one column gives its eigenvalues, and these equal
  lambda = [P u - R u^2 + i r sin q - 2 u c (r l - v_d) S/L^2]
           / [1 - (c/L) (G u - i S sin q)],      u = 1 - cos q,
  P = -r G S/L^2,   R = 24 B D c/(L l^4),   L = l + S.
Symbols: l width (nm); d_low, d_up attachment lengths D/k for adatoms arriving
from the lower and upper terrace (nm); S, G their sum and difference
(d_up - d_low); c equilibrium adatom coverage; D diffusion coefficient (nm^2/s);
r deposition minus desorption (layers/s); B = (atomic area)*A/(kT) in nm^3, for
step repulsion energy A/l^2 per length; v_d adatom drift velocity (nm/s).

Limit of the model: it leaves out adatom pressure, which shifts the equilibrium
coverage at a step by c times the coverage difference across the step. This is
of the same order in c as the sweeping terms kept here. In the 30 nm example it
would lower the m = 2 growth rate from 2.95e-3/s to 2.22e-3/s and turn m = 3 from
growth at 2.21e-3/s to decay at 1.09e-3/s.
"""
from types import SimpleNamespace
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

# Rough inputs in the regime of subliming vicinal Si(111)
N = 12
temperature = 1373.0          # K
pressure_torr = 3e-7          # vapour pressure
lattice = 0.543               # nm
repulsion = 0.04              # eV nm
desorption_length = 2.0e4     # nm
coverage = 0.1
atomic_mass = 28.09 * const.atomic_mass

kT = const.k * temperature / const.e
step_height = lattice / np.sqrt(3)
atom_area = lattice**3 / 8 / step_height
impingement = (pressure_torr * const.torr
               / np.sqrt(2*np.pi*atomic_mass*const.k*temperature))
loss = impingement * atom_area * 1e-18
diffusion = desorption_length**2 * loss / coverage
base = SimpleNamespace(width=30.0, d_low=200.0, d_up=600.0, cover=coverage,
                       diff=diffusion, loss=loss, depo=0.0,
                       stiff=atom_area*repulsion/kT, drift=0.0)


def changed(**kw):
    return SimpleNamespace(**{**vars(base), **kw})


def formula(q, p):
    r = p.depo - p.loss
    S, G = p.d_up + p.d_low, p.d_up - p.d_low
    L = p.width + S
    u, s = 1 - np.cos(q), np.sin(q)
    P = -r*G*S/L**2
    R = 24*p.stiff*p.diff*p.cover/(L*p.width**4)
    top = P*u - R*u**2 + 1j*r*s - 2*u*p.cover*(r*p.width - p.drift)*S/L**2
    return top / (1 - p.cover/L*(G*u - 1j*S*s))


def train_velocity(x, p):
    """Solve all terrace boundary conditions and step velocities together."""
    n = len(x)
    r = p.depo - p.loss
    w = np.roll(x, -1) - x
    w[-1] += n*p.width
    # diffusion coefficient times the shift of equilibrium coverage
    eq = p.diff*p.cover*2*p.stiff*(1/w**3 - 1/np.roll(w, 1)**3)
    M = np.zeros((3*n, 3*n), dtype=x.dtype)
    rhs = np.zeros(3*n, dtype=x.dtype)
    for i in range(n):
        j, h = (i+1) % n, (i-1) % n
        # unknowns: D*(coverage excess) and D*slope at left edge, velocity
        M[i, i], M[i, n+i], M[i, 2*n+i] = -1/p.d_low, 1, p.cover
        rhs[i] = -eq[i]/p.d_low
        M[n+i, i], M[n+i, n+i] = 1/p.d_up, 1 + w[i]/p.d_up
        M[n+i, 2*n+j] = p.cover
        rhs[n+i] = r*w[i] + (r*w[i]**2/2 + eq[j])/p.d_up
        M[2*n+i, 2*n+i] = 1
        M[2*n+i, i] = -1/p.d_low
        M[2*n+i, h] = -1/p.d_up
        M[2*n+i, n+h] = -w[h]/p.d_up
        rhs[2*n+i] = -eq[i]/p.d_low - (r*w[h]**2/2 + eq[i])/p.d_up
    return np.linalg.solve(M, rhs)[2*n:]


def jacobian(x, p):
    """Complex-step derivative of every velocity by every position."""
    h = 1e-8
    cols = []
    for j in range(len(x)):
        z = x.astype(complex)
        z[j] += 1j*h
        cols.append(train_velocity(z, p).imag/h)
    return np.array(cols).T


def basis(z, w, rate, D):
    """Two solutions of D f'' + w f' - rate f = 0, and their slopes."""
    g = -w/(2*D)
    k2 = g*g + rate/D
    k = np.sqrt(k2 + 0j)
    c = np.exp(g*z)*np.cosh(k*z)
    s = np.exp(g*z)*np.sinh(k*z)/k
    return np.array([c, s]), np.array([g*c + k2*s, g*s + c])


def full_rate(q, p):
    """Growth rate of the moving-boundary diffusion problem with desorption,
    advection and time-dependent adatom storage. The attachment law is the one
    behind the formula, so adatom pressure is left out here too and agreement
    does not test that omission."""
    D, l = p.diff, p.width
    k_low, k_up = D/p.d_low, D/p.d_up
    desorb = p.loss/p.cover
    part = p.depo/desorb
    v = (p.depo - p.loss)*l
    for _ in range(25):
        w = v - p.drift
        f0, g0 = basis(0.0, w, desorb, D)
        f1, g1 = basis(l, w, desorb, D)
        M = np.array([D*g0 + (w-k_low)*f0, D*g1 + (w+k_up)*f1])
        b = np.array([k_low*(part-p.cover) - w*part,
                      k_up*(p.cover-part) - w*part])
        a = np.linalg.solve(M, b)
        left, right = (f0@a + part).real, (f1@a + part).real
        slope0, slope1 = (g0@a).real, (g1@a).real
        v = k_low*(left-p.cover) + k_up*(right-p.cover)
    w = v - p.drift
    shift = p.cover*12*p.stiff*(1-np.cos(q))/l**4
    z = np.exp(1j*q)
    lam = 0j
    for _ in range(60):
        f0, g0 = basis(0.0, w, desorb+lam, D)
        f1, g1 = basis(l, w, desorb+lam, D)
        M = np.array([D*g0 + (w-k_low)*f0, D*g1 + (w+k_up)*f1])
        b = np.array([
            k_low*(slope0-shift) - ((desorb+lam)*left - p.depo),
            -z*((desorb+lam)*right - p.depo) - k_up*z*(slope1-shift)])
        y = np.linalg.solve(M, b)
        lam = (k_low*(f0@y + slope0 - shift)
               + k_up*((f1@y)/z + slope1 - shift))
    return lam


index = np.arange(N)
q_all = 2*np.pi*index/N
half = N//2
x_even = index*base.width

# Circulant structure, FFT spectrum, dense spectrum and formula
J = jacobian(x_even, base)
for j in range(N):
    assert np.allclose(J[:, j], np.roll(J[:, 0], j), atol=1e-10)
lam = np.fft.fft(J[:, 0])
dense = np.linalg.eigvals(J)
assert max(np.min(abs(dense - z)) for z in lam) < 1e-9
assert max(np.min(abs(lam - z)) for z in dense) < 1e-9
assert np.allclose(lam, formula(q_all, base), atol=1e-9)
assert abs(lam[0]) < 1e-10 and abs(lam[half].imag) < 1e-10
assert np.allclose(J@J.T, J.T@J, atol=1e-10)

# Diffusion problem with the same attachment law against the formula,
# in sublimation and growth
growth_case = changed(depo=0.1)
full_error = 0.0
for case in (base, changed(width=50.0), growth_case):
    for q in q_all[1:half+1]:
        full_error = max(full_error, abs(full_rate(q, case)-formula(q, case)))
assert full_error < 1e-3*loss
assert all(full_rate(q, growth_case).real < 0 for q in q_all[1:half+1])
inverse = dict(d_low=600.0, d_up=200.0)
assert full_rate(q_all[1], changed(depo=0.1, **inverse)).real > 0
assert all(full_rate(q, changed(**inverse)).real < 0 for q in q_all[1:half+1])

# Long waves: stability must change where (difference/sum) = 2*coverage
critical_cover = (base.d_up-base.d_low)/(base.d_up+base.d_low)/2


def with_cover(c):
    return changed(cover=c, diff=diffusion*coverage/c)


assert full_rate(0.02, with_cover(0.96*critical_cover)).real > 0
assert full_rate(0.02, with_cover(1.04*critical_cover)).real < 0

# Nonlinear time integration against FFT propagation of a small disturbance
start = 3e-4*np.random.default_rng(4).standard_normal(N)
duration = 600.0
v_even = -loss*base.width
run = solve_ivp(lambda t, e: train_velocity(x_even+e, base) - v_even,
                (0, duration), start, rtol=1e-8, atol=1e-10)
assert run.success
predicted = np.fft.ifft(np.fft.fft(start)*np.exp(lam*duration)).real
run_error = np.max(abs(run.y[:, -1]-predicted))/np.max(abs(predicted))
assert run_error < 5e-3

# Finite amplitude: mode 2 drives mode 4 at second order
harmonic = []
for amp in (0.1, 0.2):
    vel = train_velocity(x_even + amp*np.cos(q_all[2]*index), base)
    harmonic.append(abs(np.fft.fft(vel)[4])/N)
harmonic_ratio = harmonic[1]/harmonic[0]
assert abs(harmonic_ratio - 4) < 0.1

# An alternating base train couples only m and m + N/2
J_alt = jacobian(x_even + 1.0*(-1.0)**index, base)
F = np.exp(-1j*np.outer(q_all, index))/np.sqrt(N)
J_hat = F@J_alt@F.conj().T
separation = (index[:, None]-index[None, :]) % N
coupling = np.max(abs(J_hat[separation == half]))
assert coupling > 1e-4
assert np.max(abs(J_hat[(separation != 0) & (separation != half)])) < 1e-9

# Critical widths for pairing
w_unstable = brentq(lambda w: formula(np.pi, changed(width=w)).real, 20, 60)
w_fastest = brentq(lambda w: (formula(np.pi-0.02, changed(width=w))
                              - formula(np.pi, changed(width=w))).real, 20, 60)
q_fine = np.linspace(0.01, np.pi, 2001)
assert np.argmax(formula(q_fine, changed(width=1.02*w_fastest)).real) == 2000
assert np.argmax(formula(q_fine, changed(width=0.98*w_fastest)).real) < 2000
assert full_rate(np.pi, changed(width=1.01*w_unstable)).real > 0
assert full_rate(np.pi, changed(width=0.99*w_unstable)).real < 0

# Neglected effects, for the fastest mode of the example
best = 1 + int(np.argmax(lam[1:half+1].real))
q_best, sigma = q_all[best], lam[best].real
assert sigma > 0


def train_energy(h, reach):
    total = 0.0
    for j in range(1, reach+1):
        gap = j + h*(np.cos(q_best*(index+j)) - np.cos(q_best*index))
        total += np.sum(1/gap**2)
    return total


def energy_curvature(reach, h=0.003):
    return (train_energy(h, reach) - 2*train_energy(0, reach)
            + train_energy(-h, reach))/h**2


far = np.arange(1, 41)
far_factor = np.sum((1-np.cos(far*q_best))/far**4)/(1-np.cos(q_best))
assert abs(energy_curvature(40)/energy_curvature(1) - far_factor) < 1e-3
no_sweep = formula(q_best, with_cover(1e-7)).real
exclusion = formula(q_best, changed(stiff=base.stiff*(1-coverage))).real
far_rate = formula(q_best, changed(stiff=base.stiff*far_factor)).real
charge, field = 0.1, 5.0      # units of e, V/cm; rough
drift = diffusion*charge*field*1e-7/kT
down, up = changed(drift=drift), changed(drift=-drift)
for case in (down, up):
    assert abs(full_rate(q_best, case)-formula(q_best, case)) < 5e-3*loss

S, G = base.d_up+base.d_low, base.d_up-base.d_low
L = base.width+S
P = loss*G*S/L**2
R = 24*base.stiff*diffusion*coverage/(L*base.width**4)
wide = formula(q_all, changed(width=50.0))
wide_best = 1 + int(np.argmax(wide[1:half+1].real))

print(f"Steps in train: {N}; temperature: {temperature:.0f} K; kT: {kT:.4f} eV")
print(f"Vapour pressure (rough): {pressure_torr:.1e} Torr")
print(f"Lattice constant: {lattice:.3f} nm; step height: {step_height:.4f} nm")
print(f"Area per atom in a layer: {atom_area:.4f} nm^2")
print(f"Sublimation rate: {loss:.5f} layers/s")
print(f"Desorption length: {desorption_length:.0f} nm")
print(f"Adatom coverage: {coverage:.2f}")
print(f"Diffusion coefficient: {diffusion:.3e} nm^2/s")
print(f"Step repulsion A: {repulsion:.3f} eV nm; B: {base.stiff:.5f} nm^3")
print(f"Attachment lengths low, up: {base.d_low:.0f}, {base.d_up:.0f} nm")
print(f"Terrace width: {base.width:.0f} nm; L: {L:.0f} nm")
print(f"Miscut angle: {np.degrees(np.arctan(step_height/base.width)):.3f} deg")
print(f"Train velocity: {v_even:.4f} nm/s")
print(f"P: {1e3*P:.3f} e-3/s; R: {1e3*R:.3f} e-3/s; P/R: {P/R:.3f}")
print("Modes at 30 nm: m, wavelength (steps), Re and Im lambda (1e-3/s)")
for m in range(half+1):
    wave = "infinite" if m == 0 else f"{N/m:.2f}"
    re, im = 1e3*lam[m].real + 0.0, 1e3*lam[m].imag + 0.0
    print(f"  {m}  {wave:>8s}  {re:9.4f}  {im:9.4f}")
print(f"Fastest mode at 30 nm: m = {best}")
print(f"Its e-folding time: {1/sigma:.1f} s")
print(f"Layers removed in that time: {loss/sigma:.2f}")
print(f"Fastest mode at 50 nm: m = {wide_best}")
print(f"  its growth rate: {1e3*wide[wide_best].real:.3f} e-3/s")
print(f"Pairing rate at 50 nm: {1e3*wide[half].real:.3f} e-3/s")
print(f"Pairing unstable above width: {w_unstable:.2f} nm")
print(f"Pairing fastest above width (infinite train): {w_fastest:.2f} nm")
print(f"Barrier asymmetry G/S: {G/S:.3f}")
print(f"Critical coverage for long waves: {critical_cover:.3f}")
print(f"Integration time: {duration:.0f} s; relative error: {run_error:.1e}")
print(f"Harmonic ratio on doubling amplitude: {harmonic_ratio:.4f}")
print("Alternating train: shifts +1 and -1 nm")
print(f"  coupling of m and m+6: {1e3*coupling:.3f} e-3/s")
print(f"Largest difference from diffusion problem: {1e3*full_error:.1e} e-3/s")
print("Growth rate of the fastest 30 nm mode (1e-3/s):")
print(f"  model: {1e3*sigma:.3f}")
print(f"  diffusion problem, same attachment law: {1e3*full_rate(q_best, base).real:.3f}")
print(f"  without adatom sweeping: {1e3*no_sweep:.3f}")
print(f"  with site exclusion: {1e3*exclusion:.3f}")
print(f"  with repulsion up to 40 neighbours: {1e3*far_rate:.3f}")
print(f"  repulsion stiffness factor: {far_factor:.4f}")
print(f"  dc drift downhill: {1e3*formula(q_best, down).real:.3f}")
print(f"  dc drift uphill: {1e3*formula(q_best, up).real:.3f}")
print(f"Drift inputs: charge {charge:.1f} e, field {field:.1f} V/cm")
print(f"Drift velocity: {drift:.2f} nm/s")
print("all good")
```

Printed output:

```
Steps in train: 12; temperature: 1373 K; kT: 0.1183 eV
Vapour pressure (rough): 3.0e-07 Torr
Lattice constant: 0.543 nm; step height: 0.3135 nm
Area per atom in a layer: 0.0638 nm^2
Sublimation rate: 0.03426 layers/s
Desorption length: 20000 nm
Adatom coverage: 0.10
Diffusion coefficient: 1.370e+08 nm^2/s
Step repulsion A: 0.040 eV nm; B: 0.02158 nm^3
Attachment lengths low, up: 200, 600 nm
Terrace width: 30 nm; L: 830 nm
Miscut angle: 0.599 deg
Train velocity: -1.0277 nm/s
P: 15.912 e-3/s; R: 10.557 e-3/s; P/R: 1.507
Modes at 30 nm: m, wavelength (steps), Re and Im lambda (1e-3/s)
  0  infinite     0.0000     0.0000
  1     12.00     1.1482   -17.2946
  2      6.00     2.9487   -30.6506
  3      4.00     2.2100   -36.2135
  4      3.00    -2.3478   -31.7663
  5      2.40    -8.2489   -18.3833
  6      2.00   -10.9838    -0.0000
Fastest mode at 30 nm: m = 2
Its e-folding time: 339.1 s
Layers removed in that time: 11.62
Fastest mode at 50 nm: m = 6
  its growth rate: 28.435 e-3/s
Pairing rate at 50 nm: 28.435 e-3/s
Pairing unstable above width: 32.09 nm
Pairing fastest above width (infinite train): 34.54 nm
Barrier asymmetry G/S: 0.500
Critical coverage for long waves: 0.250
Integration time: 600 s; relative error: 2.7e-05
Harmonic ratio on doubling amplitude: 4.0004
Alternating train: shifts +1 and -1 nm
  coupling of m and m+6: 4.015 e-3/s
Largest difference from diffusion problem: 1.8e-03 e-3/s
Growth rate of the fastest 30 nm mode (1e-3/s):
  model: 2.949
  diffusion problem, same attachment law: 2.949
  without adatom sweeping: 5.317
  with site exclusion: 3.217
  with repulsion up to 40 neighbours: 2.270
  repulsion stiffness factor: 1.2527
  dc drift downhill: 9.789
  dc drift uphill: -3.892
Drift inputs: charge 0.1 e, field 5.0 V/cm
Drift velocity: 57.90 nm/s
all good
```
